Why the cosine rule is not generally exact for inelastic scattering

**Question**

I am calculating the low-field electron mobility of a GaAs channel layer, where polar optical phonons dominate. For impurity scattering I weight each transition by one minus the cosine of the deflection angle θ:

1/τ = Σ W (1 − cos θ).

The argument is that forward scattering does not degrade the current and backward scattering degrades it twice over. That seems to be about direction alone, so I used the same weight for phonon absorption and emission. A colleague objects that the electron also changes speed, and would use 1 − (v′/v) cos θ. Is either expression the exact solution of the linearised Boltzmann equation? If not, how large is the error?

**Answer**

Neither is exact in general. The current carried after a collision depends on the new speed and on how long the new velocity persists. The second quantity is the unknown you are solving for, at another energy.

**The linearised equation**

Take a uniform steady state, a weak field E, and an isotropic band whose scattering depends on the two energies and on θ. I use atomic units (ħ = e = mₑ = 1), write T for kT, and give the electron charge −1. Primes denote the other state, W is the rate k→k′ and W′ the rate k′→k. The Boltzmann equation is

−E·∇ₖf = C, C = Σ [W′f′(1−f) − Wf(1−f′)].

Write f = f₀ + f₀(1−f₀)ψ, with f₀ the Fermi function, and keep first order in ψ. The coefficient of δf′ in C is W′(1−f₀) + Wf₀, and that of δf is −[W′f₀′ + W(1−f₀′)]. Detailed balance,

W′f₀′(1−f₀) = Wf₀(1−f₀′),

removes W′ from both:

W′(1−f₀) + Wf₀ = Wf₀[(1−f₀′)/f₀′ + 1] = Wf₀/f₀′,

W′f₀′ + W(1−f₀′) = W(1−f₀′)[f₀/(1−f₀) + 1] = W(1−f₀′)/(1−f₀).

Multiplying by δf′ = f₀′(1−f₀′)ψ′ and δf = f₀(1−f₀)ψ respectively gives

C = −f₀(1−f₀) Σ P(ψ−ψ′), P = W(1−f₀′)/(1−f₀).

On the left, ∇ₖf₀ = −**v** f₀(1−f₀)/T, so the drift term is +E·**v** f₀(1−f₀)/T. Setting ψ = −E·**Λ**/T and cancelling common factors leaves

**v** = Σ P(**Λ** − **Λ**′).

By isotropy **Λ** = λ(ε)k̂, where λ = vτ is a mean free path. Averaging k̂′ over azimuth about k̂ leaves k̂ cos θ, hence

v = Σ P(λ − λ′ cos θ).

Now add and subtract λ cos θ:

v = λ Σ P(1−cos θ) + Σ P cos θ (λ−λ′).

Your rule, with P in place of W (the two are equal for elastic scattering and in a nondegenerate gas), drops the last sum. It is therefore exact if, and only if, that sum vanishes at every energy. Three cases where it does are:

- Elastic scattering, for which λ′ = λ.
- Inelastic scattering with zero mean cosine in each channel. Optical phonons with a constant matrix element in an isotropic valley are of this kind. The rule then reduces to the total out-scattering rate.
- Equal mean free paths at all connected energies, even if the speeds differ.

So a change of speed does not by itself spoil the rule. I tested the third case on three energies connected by phonon steps, solving over 512 directions. With speeds in the ratio 1 : 3.00 : 2.11, chosen to make vτ equal, the rule's common path was recovered within 0.3%.

Your colleague's weight follows from assuming τ′ = τ instead. Then λ′ = v′τ, and

v = τ Σ P(v − v′ cos θ), or 1/τ = Σ P[1 − (v′/v) cos θ].

This is the relative rate of momentum loss in a parabolic band, but it gives the true τ only if the assumption about τ′ holds or the resulting errors cancel.

**Polar optical phonons**

Let the phonon energy be ω, the phonon number N, and the band parabolic with mass m. The squared coupling is

|M|² = 2πω/(κVq²), 1/κ = 1/ε∞ − 1/εs.

Label absorption + and emission −, with n₊ = N and n₋ = N+1. Emission requires ε > ω. For a nondegenerate gas P = W. In the golden rule, the energy delta function turns ∫k′²dk′ into mk′ and the azimuth gives 2π. The prefactors combine as (2π)(2π)(2πω/κ)/(2π)³ = ω/κ. With c = cos θ and q² = k² + k′² − 2kk′c,

Γ± = (ωn±/κ) mk′ ∫dc/q² = (mωn±/2κk) ∫dc/(a−c), a = (k²+k′²)/(2kk′).

The integral from −1 to 1 is ln[(a+1)/(a−1)] = 2 artanh(1/a), so

Γ± = (mωn±/κk) artanh(1/a).

For the mean cosine, c/(a−c) = a/(a−c) − 1 integrates to 2a artanh(1/a) − 2. Dividing by 2 artanh(1/a),

c̄ = a − 1/artanh(1/a).

The exact equation of this model is a ladder connecting energies one phonon apart:

(Γ₊+Γ₋)λ(ε) − Γ₊c̄₊λ(ε+ω) − Γ₋c̄₋λ(ε−ω) = v(ε).

These phonons never move an electron between ladders whose energies differ by a fraction of ω, so they cannot by themselves fix the relative populations of the ladders. I assume that weaker processes, such as electron–electron collisions or slightly inelastic acoustic scattering, keep f₀ thermal while the field is on.

**The cold limit shows what goes wrong**

Take a fixed ε < ω and let N→0. The electron can only absorb, at a slow rate proportional to N. From ε+ω it almost always emits at once and returns to ε. Since a is symmetric in k and k′, both steps have the same c̄. The upper equation, without its small absorption terms, is

Γ₋′[λ(ε+ω) − c̄λ(ε)] = v(ε+ω).

Here λ(ε) grows as 1/N while v(ε+ω)/Γ₋′ stays finite, so λ(ε+ω) → c̄λ(ε). Inserting this in the lower equation,

v = Γ₊[λ − c̄(c̄λ)], so λ = v/[Γ₊(1−c̄²)].

The cosine rule gives v/[Γ₊(1−c̄)], which is too long by the factor

(1−c̄²)/(1−c̄) = 1+c̄.

Physically, the rule credits the electron with a full mean free path after absorption, although a second deflection follows immediately. At 40 K and ε = 0.3ω, c̄ = 0.326 and the full ladder gives a ratio of 1.326.

The mobility error does not keep growing on cooling. With phonons alone and the GaAs inputs below, it peaks at about 34% near 80 K and then falls, because thermal electrons have ε of order T. For k ≪ k′, a ≈ k′/2k is large, and artanh x ≈ x + x³/3 gives c̄ ≈ 1/(3a) ≈ 2k/(3k′), which tends to zero with T.

**Numbers for a GaAs layer**

I take model inputs chosen to resemble GaAs, not precise measured values: m = 0.067, ω = 0.036 eV, ε∞ = 10.9 and εs = 12.9. The digits below serve to compare methods within this model, not to predict a real sample that closely. With polar optical phonons alone, the mean free paths in Å are:

300 K
0.018 eV: exact 1858, cosine rule 2110
0.054 eV: exact 1473, cosine rule 1218
0.090 eV: exact 1695, cosine rule 1780

150 K
0.018 eV: exact 8051, cosine rule 10601
0.054 eV: exact 4151, cosine rule 1831
0.090 eV: exact 3441, cosine rule 2626

Check the 0.018 eV state at 150 K. Its speed is 307 km/s = 3070 Å/ps, its absorption rate is 0.480 /ps, and c̄ = 0.395. The rule gives

3070/[0.480 × (1−0.395)] ≈ 10600 Å.

The exact values instead satisfy

0.480 × (8051 − 0.395 × 4151) ≈ 3080 Å/ps,

which agrees with v to rounding. The omitted term is 0.480 × 0.395 × (8051−4151) ≈ 740 Å/ps, or 24% of v.

To obtain the mobility, average **v**δf over directions. The vector **v**(E·**Λ**) becomes E vλ/3, so

μ = ⟨(1−f₀)vλ⟩/(3T),

where the average is over f₀. In the nondegenerate limit the factor 1−f₀ is one. The results in cm²/Vs, with errors relative to the exact ladder, are:

300 K
exact ladder: 9702
cosine rule: 10234 (+5.5%)
speed-weighted rule: 14062 (+45%)
out-scattering rate alone: 5467 (−44%)

150 K
exact ladder: 51888
cosine rule: 64270 (+24%)
speed-weighted rule: 117535 (+127%)
out-scattering rate alone: 38267 (−26%)

Since μ is a positively weighted average of λ, errors of opposite sign partly cancel. At 300 K the rule's path is 14% too long at 0.018 eV and 17% too short at 0.054 eV, yet the mobility is off by only 5.5%. A good mobility is thus no proof of a good distribution function. At 150 K the path at 0.018 eV is itself 32% too long, and the Boltzmann factor gives more weight to such low energies.

The speed-weighted rule does worse here for a visible reason. On absorption from ω/2 the speed rises by a factor √3, so equal τ would require λ′/λ = 1.73. At 150 K the ladder gives 4151/8051 = 0.52.

**An independent check, and what to use instead**

Dividing the nondegenerate vector equation by the total rate Γ gives

**Λ** = **v**/Γ + Σ(W/Γ)**Λ**′.

This says that **Λ** is the expected total displacement of an electron started at k: the first flight, plus whatever follows the first collision. A random walk can therefore estimate the mobility without solving the ladder. With 150,000 walkers and 30 flights each, it gave 9678 ± 71 cm²/Vs at 300 K and 51945 ± 340 at 150 K (one standard error). Both agree with the ladder, and both exclude the cosine rule, by about 8 and 36 standard errors.

In practice, solve the ladder as a linear system or iterate

λ ← [v + Γ₊c̄₊λ(ε+ω) + Γ₋c̄₋λ(ε−ω)]/(Γ₊+Γ₋).

Starting from λ = 0, the first pass gives the out-scattering result. Starting from the cosine rule, 10 passes at 300 K and 12 at 150 K brought every path below 6ω within 0.1% of the exact one.

**How this compares with a real channel**

Elastic processes have λ′ = λ, so each adds its (1−cos θ)-weighted rate to the ladder without further approximation. The golden rule gives

1/τ = (mk/2π) ∫(1−c) V|M|² dc.

I included three such processes, treating acoustic phonons as elastic and classically occupied:

- Screened impurities: V|M|² = n[4π/(εs(q²+β²))]², with β² = 4πn/(εsT) and n = 10¹⁵ cm⁻³.
- Deformation-potential phonons: D²T/Y, with D = 7 eV and stiffness Y = 140 GPa.
- Piezoelectric phonons: 4πK²T/(εsq²), with K² = 0.0036.

Together they lower the exact mobility to 8382 cm²/Vs at 300 K and 32232 at 150 K, and dilute the cosine rule's error to 3.7% and 10%. The 300 K value is of the rough size known for pure GaAs, about 8000 cm²/Vs, but these are rough inputs and the agreement is not a precision test. At 150 K the golden rule also overestimates the momentum-loss rate from these screened impurities, by about 5% at 0.018 eV and 2% at 0.036 eV. Nonparabolicity, k²/2m = ε(1+αε) with α = 0.6 /eV and the Bloch overlap held at one, lowers the phonon-only mobility by 11% at 300 K and 8% at 150 K. It leaves the rule's error nearly unchanged. Including the usual Kane overlap weakens the scattering and cuts these reductions to about 5% and 4%.

Real devices can break other assumptions. At 10¹⁷ electrons per cm³, Pauli blocking alone changes the phonon-only mobility by −3.5% at 300 K and −14% at 150 K; the accompanying change in screening is not included. Nor are electron–electron collisions, which conserve the total momentum but share it between energies. In a nondegenerate gas where they dominated, λ would be proportional to v, and the phonon-only mobility would fall to about 7700 cm²/Vs at 300 K and 22000 at 150 K. The ladder therefore needs them to be weak. The layer must be much thicker than the thermal wavelength, 166 Å at 300 K, so a narrow quantum well needs subbands and different rates, whose effect I have not computed. Unless its surfaces reflect electrons specularly, it must also be much thicker than the mean free path. After a fully diffuse reflection an electron has, on average, no further displacement along the layer. Ending each random walk at its first surface hit therefore gives the effect: the phonon-only mobility of a 1000 Å layer falls by about 47% at 300 K and 75% at 150 K. The field must also stay well below the scale at which an electron gains kT over a mean path: 1.4 kV/cm at 300 K and 0.19 kV/cm at 150 K. A drop of 0.1 V over 100 nm is already 10 kV/cm, where a linear-response mobility no longer describes the transport. Finally, the collision broadening at 0.054 eV is 0.20 kT at 300 K and 0.25 kT at 150 K, so the golden rule is itself an approximation. "Exact" here means exact for the stated Boltzmann model.

Computed results

```
Rough GaAs input: mass 0.067 m_e, phonon 0.036 eV, eps_inf 10.9, eps_s 12.9
Rough input: Kane alpha 0.6 /eV, density 1e+15 cm^-3
Rough input: deformation potential 7.0 eV, stiffness 140 GPa, K^2 0.0036
Rough input: sound 5200 m/s, L gap 0.29 eV, L mass 0.56 m_e
Cold test 40 K, energy 0.3 omega: mean cosine 0.3259, rule/exact path 1.3258
Three-shell test, rule/exact path: 1.130 0.814 1.222
Three-shell equal-path test, speeds relative to first: 1.000 3.000 2.108
300 K: phonon number 0.3306, kT 0.02585 eV
300 K, 0.018 eV: speed 307 km/s, exact path 1858 A, rule 2110 A, exact tau 604 fs
300 K, 0.054 eV: speed 532 km/s, exact path 1473 A, rule 1218 A, exact tau 277 fs
300 K, 0.090 eV: speed 687 km/s, exact path 1695 A, rule 1780 A, exact tau 247 fs
300 K: exact path at lowest listed energy 185.8 nm
300 K, 0.018 eV state: absorption rate 2.410 /ps, mean cosine 0.3954, omitted term/speed 0.1192
300 K mobility, cm2/Vs: exact ladder 9702, cosine rule 10234
300 K mobility, cm2/Vs: speed-weighted rule 14062, out-rate 5467
300 K Monte Carlo mobility 9678 +/- 71 cm2/Vs; cosine-rule error +5.5 %
300 K: iterations from cosine rule to 0.1 % in paths below 6 omega: 10
300 K nonparabolic: exact mobility change -11.0 %, rule error +5.1 %
300 K degeneracy: mobility change -0.04 % at 1e15, -3.5 % at 1e17 cm^-3
300 K mobility change, each alone: impurities -3.5 %, acoustic -6.5 %, piezoelectric -5.0 %
300 K with all three elastic processes: exact 8382 cm2/Vs, rule error +3.7 %
300 K: field giving kT over one mean path 1.43 kV/cm; L/Gamma population 3.2e-04
300 K: thermal wavelength 166 A; broadening/kT at 0.054 eV 0.198
150 K: phonon number 0.0658, kT 0.01293 eV
150 K, 0.018 eV: speed 307 km/s, exact path 8051 A, rule 10601 A, exact tau 2619 fs
150 K, 0.054 eV: speed 532 km/s, exact path 4151 A, rule 1831 A, exact tau 780 fs
150 K, 0.090 eV: speed 687 km/s, exact path 3441 A, rule 2626 A, exact tau 501 fs
150 K, 0.018 eV state: absorption rate 0.480 /ps, mean cosine 0.3954, omitted term/speed 0.2406
150 K mobility, cm2/Vs: exact ladder 51888, cosine rule 64270
150 K mobility, cm2/Vs: speed-weighted rule 117535, out-rate 38267
150 K Monte Carlo mobility 51945 +/- 340 cm2/Vs; cosine-rule error +23.9 %
150 K: iterations from cosine rule to 0.1 % in paths below 6 omega: 12
150 K nonparabolic: exact mobility change -7.9 %, rule error +23.4 %
150 K degeneracy: mobility change -0.16 % at 1e15, -14.3 % at 1e17 cm^-3
150 K mobility change, each alone: impurities -21.7 %, acoustic -12.7 %, piezoelectric -15.7 %
150 K with all three elastic processes: exact 32232 cm2/Vs, rule error +10.3 %
150 K: field giving kT over one mean path 0.19 kV/cm; L/Gamma population 4.4e-09
150 K: thermal wavelength 235 A; broadening/kT at 0.054 eV 0.251
Plasmon energy at 1e15 cm^-3: 0.0014 eV
```
